# Band-gap narrowing in n-type GaAs from the scaled electron gas

## Question

I want to estimate how much the band gap of n-type GaAs shrinks at a donor-electron density of $10^{18}\ \mathrm{cm^{-3}}$ by rescaling the self-energy of the electron gas. I use the rounded parameters $m=0.067$ for the conduction band and $m_h=0.5$ for the heavy hole, in free-electron masses, and a background dielectric constant $\epsilon=13$.

At the bottom of the conduction band I find an exchange energy of about $-22$ meV. I am also told to include a Coulomb term for the valence hole. With Thomas-Fermi screening I get about 11 meV for it, hence 33 meV in total. I don't trust this sum, for three reasons:

1. Valence electrons have no exchange with the donor electrons, so why does the valence edge move at all, and in which direction?
2. I screened the hole term but not the exchange. Is that consistent?
3. The hole has its own mass. Can the scaled electron gas know about it?

## Answer

Your doubt about point 2 is justified: the conduction electron must be screened too. The scaling is sound for the electrons, but the hole brings in a second parameter, $m/m_h$. I take zero temperature, isotropic parabolic bands, one hole band, donor charge smeared out uniformly, and first-order energies in the $G_0W_0$ approximation with random-phase (RPA) screening. The uniform charge cancels the average Hartree potential.

### Effective units

In Rydberg atomic units the kinetic energy is $-\nabla^2/m$ and the repulsion is $2/(\epsilon r)$. Put $r=a^*\rho$ with $a^*=\epsilon/m$ bohr:

$$-\frac{1}{m}\nabla_r^2+\frac{2}{\epsilon r}
=\frac{m}{\epsilon^2}\left[-\nabla_\rho^2+\frac{2}{\rho}\right].$$

The bracket is the ordinary electron-gas Hamiltonian. Its energy unit is $\mathrm{Ry}^*=\mathrm{Ry}\,m/\epsilon^2=5.394$ meV and its length unit is $a^*=13/0.067=194$ bohr. The density gives $r_s=(3/4\pi n)^{1/3}/a^*=0.604$, so

$$k_F=\left(\frac{9\pi}{4}\right)^{1/3}\frac1{r_s}=3.1765 .$$

From here on, energies are in $\mathrm{Ry}^*$ and lengths in $a^*$ unless meV is written. Then $\varepsilon_k=k^2$ and $v(q)=8\pi/q^2$. The Fermi energy is $k_F^2=54.4$ meV.

### Screening by the donor electrons

From $n=k_F^3/3\pi^2$ and $E_F=k_F^2$, the density of states for both spins is

$$N_0=\frac{dn}{dE_F}=\frac{k_F^2/\pi^2}{2k_F}=\frac{k_F}{2\pi^2}.$$

With $x=q/k_F$ this gives $vN_0=s^2/x^2$, where $s^2=4/(\pi k_F)=0.401$. The dielectric function of the gas is therefore

$$\epsilon_r=1+\frac{s^2}{x^2}R .$$

$R$ is the density response divided by $N_0$. At imaginary frequency $i\omega$, with $w=\omega/k_F^2$, it is a sum over occupied $\mathbf k$ of $2\Delta/(\Delta^2+\omega^2)$, where $\Delta=\varepsilon_{k+q}-\varepsilon_k$. Let $p$ be the component of $\mathbf k/k_F$ along $\mathbf q$. Then $\Delta=k_F^2D$ with $D=x^2+2xp$, and each slice of the Fermi sphere has area $\pi(1-p^2)$. The prefactor is $2\pi k_F/(8\pi^3N_0)=\tfrac12$, so

$$R=\int_{-1}^{1}dp\,(1-p^2)\frac{D}{D^2+w^2}.$$

Split the fraction into $\frac12[1/(D-iw)+1/(D+iw)]$ and write $D\mp iw=2x(p-a_\pm)$, with $a_\pm=(\pm iw-x^2)/2x$. Since $(1-p^2)/(p-a)=-(p+a)+(1-a^2)/(p-a)$,

$$R=\frac{L(a_+)+L(a_-)}{4x},\qquad
L(a)=(1-a^2)\ln\frac{a-1}{a+1}-2a .$$

With $z=x/2$ and $u=w/2x$ we have $a_\pm=-z\pm iu$. The two terms are complex conjugates, and taking the real part gives

$$R=\frac12\left\{1+\frac{1-z^2+u^2}{4z}\ln\frac{(1+z)^2+u^2}{(1-z)^2+u^2}
-u\left[\arctan\frac{1+z}{u}+\arctan\frac{1-z}{u}\right]\right\}.$$

### Why the valence edge moves

Write $W=v+W_c$, where $W_c$ is the screening added by the donor electrons. Its spectral form is

$$W_c(\omega)=v\int_0^\infty d\nu\,B(\nu)\left[\frac1{\omega-\nu}-\frac1{\omega+\nu}\right],\qquad B\ge0,$$

where $B$ is the strength of the gas excitations of energy $\nu$ at wave number $q$. For time-ordered functions the poles lie at $\nu-i0$ and $-\nu+i0$. In $\Sigma(\omega)=\frac{i}{2\pi}\int d\omega'\,G(\omega+\omega')W_c(\omega')$, close the contour on the side away from the pole of $G$. An intermediate state of energy $\varepsilon'$ then contributes

$$\text{empty: }\int d\nu\frac{vB}{\omega-\varepsilon'-\nu},\qquad
\text{occupied: }\int d\nu\frac{vB}{\omega-\varepsilon'+\nu}.$$

For the top of the valence band the intermediate valence states are occupied and lie lower by $E=\rho q^2$, where now $\rho=m/m_h=0.134$. The contribution is $+\int vB/(E+\nu)$, which is positive, so the valence edge rises. The bare exchange among valence electrons is already part of the undoped gap.

For slow intermediate states, $E\ll\nu$, this agrees with a simple count. Added screening changes the screened exchange by $-W_c(r=0)$ and the Coulomb-hole energy by $+\frac12W_c(r=0)$. The sum is $-\frac12W_c(r=0)>0$. In terms of the hole, a positive charge attracts a cloud of donor electrons and its energy falls by the same amount. No exchange with donor electrons is needed.

### The hole energy, with its mass

The hole energy is the negative of the valence shift, $\Sigma_h=-\sum_q\int vB/(E+\nu)$. Two identities turn it into an integral over smooth functions:

$$\frac1{E+\nu}=\frac1\pi\int_0^\infty d\omega\,\frac{2\nu E}{(\omega^2+\nu^2)(\omega^2+E^2)},\qquad
W_c(i\omega)=-v\int d\nu\frac{2\nu B}{\omega^2+\nu^2}.$$

Together they give

$$\Sigma_h=\int\!\frac{d^3q}{(2\pi)^3}\,\frac1\pi\int_0^\infty d\omega\,\frac{E}{\omega^2+E^2}\,W_c(q,i\omega).$$

Now $W_c=-v(1-1/\epsilon_r)$, and $\int d^3q\,v/(2\pi)^3=(4k_F/\pi)\int dx$. Setting $\omega=E\tan\theta$ turns $E\,d\omega/(\omega^2+E^2)$ into $d\theta$, so $\Sigma_h=C(\rho)$ with

$$C(\rho)=-\frac{4k_F}{\pi^2}\int_0^\infty dx\int_0^{\pi/2}d\theta\left[1-\frac1{\epsilon_r(x,u)}\right],\qquad
u=\frac{\rho x}{2}\tan\theta .$$

For an infinitely heavy hole $\rho=0$, hence $u=0$, and the angle integral gives $\pi/2$. Your estimate follows if one also sets $R=1$:

$$C_{\rm TF}=-\frac{2k_F}{\pi}\int_0^\infty dx\,\frac{s^2}{x^2+s^2}=-sk_F\equiv-\kappa .$$

With $s=0.6331$ this is $-0.6331\times3.1765\times5.394=-10.85$ meV. The static Lindhard function gives $-8.63$ meV, because short waves are screened less than Thomas-Fermi theory assumes. The recoil of the hole adds $E$ to each denominator $E+\nu$, which weakens the binding further, to

$$\Sigma_h=-7.92\ \text{meV}.$$

So the valence edge rises by 7.9 meV.

### The conduction electron

At $k=0$ the intermediate energy is $E=q^2$ above the band bottom. For $x>1$ the states are empty and contribute $-\int vB/(E+\nu)$, as for a hole with $\rho=1$. For $x<1$ they are occupied and contribute $\int vB/(\nu-E)$, taken as a principal value. Adding and subtracting $1/(E+\nu)$,

$$\int\frac{vB}{\nu-E}\,d\nu=-\int\frac{vB}{E+\nu}\,d\nu-\mathrm{Re}\,W_c(q,E).$$

The first term completes $C(1)$. The second joins the bare exchange $-v$ to form $-\mathrm{Re}\,W$. Hence

$$\Sigma_e=C(1)-\frac{4k_F}{\pi}\int_0^1dx\,\mathrm{Re}\,\frac1{\epsilon_r(x,\omega=q^2)} .$$

For the real frequency, replace $iw$ by $x^2+i0$ in $a_\pm$, which gives $a_+=i0$ and $a_-=-x-i0$. Then $L(a_+)=i\pi$ and

$$L(a_-)=(1-x^2)\left[\ln\frac{1+x}{1-x}-i\pi\right]+2x,$$

$$R=\frac12+\frac{1-x^2}{4x}\ln\frac{1+x}{1-x}+\frac{i\pi x}{4}.$$

Without screening the second term of $\Sigma_e$ is your exchange energy, $-4k_F/\pi=-4.04$, or $-21.8$ meV. Screening cuts it to $-8.10$ meV, and the electron's own Coulomb hole adds $C(1)=-6.27$ meV:

$$\Sigma_e=-8.10-6.27=-14.37\ \text{meV}.$$

$C(1)$ is smaller in size than $\Sigma_h$ because the lighter particle recoils more. Both rotated formulas were tested at $x=0.7$ against the real-frequency integrals over $B$.

### The narrowing

The conduction edge moves down and the valence edge moves up, so both shifts close the gap:

$$\Delta E_g=-(\Sigma_e+\Sigma_h)=14.37+7.92=22.3\ \text{meV}=4.13\ \mathrm{Ry}^* .$$

The hole supplies about 36 percent. Your 33 meV was too large mainly because bare exchange overstates the electron's shift by 7.4 meV; the Thomas-Fermi hole term adds another 2.9 meV.

### Why bare exchange alone comes so close

The total is within half a meV of the bare exchange energy, 21.8 meV. The high-density limit, $s\to0$, shows part of the reason. The screening corrections then come from $x\sim s$, where $R\to1$. The variable $u$ is also small there, except in a narrow range of $\theta$ near $\pi/2$. To first order in $s$, therefore, $C(\rho)\to-\kappa$ for any fixed $\rho$. The exchange term becomes

$$-\frac{4k_F}{\pi}\int_0^1dx\,\frac{x^2}{x^2+s^2}
=-\frac{4k_F}{\pi}\left(1-s\arctan\frac1s\right)\to-\frac{4k_F}{\pi}+2\kappa .$$

Thus

$$\Sigma_e\to-\frac{4k_F}{\pi}+\kappa,\qquad \Sigma_h\to-\kappa,\qquad
\Delta E_g\to\frac{4k_F}{\pi}.$$

At this order, screening weakens the electron's shift by as much as it binds the hole. In your sum the hole's $\kappa$ was present and the electron's opposite $\kappa$ was missing.

The limit does not give the separate shifts well here, since $s=0.63$ is not small. It predicts $-21.82+10.85=-10.97$ meV for the electron, against $-14.37$ meV, and $-10.85$ meV for the hole, against $-7.92$ meV. The two errors are about 3 meV each and largely cancel. The neglected terms are of order $k_Fs^2=4/\pi$ times logarithms. The difference $\Delta E_g-4k_F/\pi$ is $+0.09\ \mathrm{Ry}^*$ here, $-0.34$ at $r_s=0.1$, $-1.5$ at $r_s=0.01$ and $-3.3$ at $r_s=0.001$. It grows like $\ln^2 r_s$, although it vanishes relative to $4k_F/\pi$. The very close agreement at our density is partly accidental, because the difference changes sign between $10^{18}$ and $10^{19}\ \mathrm{cm^{-3}}$.

The limit also gives the trend. Back in ordinary Rydberg units, with $k_F$ in inverse bohr, $4k_F/\pi$ becomes $4k_F/(\pi\epsilon)$. The conduction mass drops out, and the narrowing grows as $n^{1/3}/\epsilon$.

### Is the conduction-band shift rigid?

At $k=k_F$, $\omega=E_F$, let $E=q^2+2k_Fqc$ be the intermediate energy measured from $E_F$, with $c$ the cosine of the angle between $\mathbf k$ and $\mathbf q$. Empty states have $E>0$ and give $-vB/(\nu+E)$; occupied states have $E<0$ and give $+vB/(\nu+|E|)$. Since $E/(\omega^2+E^2)$ is odd in $E$, one formula covers both cases without a pole term:

$$\Sigma_c(k_F)=\int\!\frac{d^3q}{(2\pi)^3}\,\frac1\pi\int_0^\infty d\omega\,\frac{E}{\omega^2+E^2}\,W_c(q,i\omega).$$

This can be checked through the total energy. The RPA correlation energy per volume is

$$e_c=\int\!\frac{d^3q}{(2\pi)^3}\,\frac1{2\pi}\int_0^\infty d\omega\,[\ln(1+Q)-Q],\qquad Q=\epsilon_r-1 .$$

One electron added at $\mathbf k$, per unit volume, changes $Q$ by $v\,2\Delta/(\Delta^2+\omega^2)$. The bracket has derivative $1/(1+Q)-1$, and $v[1/(1+Q)-1]=W_c$. The change of $e_c$ is therefore the integral above, with $\Delta=E$ at the Fermi surface. So $\Sigma_c(k_F)$ must equal $de_c/dn$. Computed separately, both are $-1.09$ meV.

Bare exchange at $k_F$ is $-2k_F/\pi$, or $-10.91$ meV, so the total there is $-12.00$ meV. The band bottom moves down by 2.4 meV more than the states at $k_F$. A rigid shift is thus a fair first picture, with an error of about one sixth of the shift at $k=0$.

### What the number means

The 22 meV is the change of the gap between the band edges at $k=0$. It is not the shift of the absorption onset. The conduction states up to $k_F$ are filled, so a vertical transition must start at $k_F$, which costs an additional $E_F(1+m/m_h)=54.4\times1.134\approx62$ meV before self-energies are included. Filling thus works against the narrowing and is the larger effect here. A quantitative onset would also need the hole self-energy at $k_F$ and the attraction between the excited electron and the hole, neither of which I have calculated.

The largest input uncertainty that I can quantify is the background screening. The plasmon energy is 40 meV, close to the optical phonon energy of GaAs, roughly 36 meV. The lattice is then neither fast enough to follow the electrons fully nor slow enough to be ignored, and a constant $\epsilon$ is a compromise. With $\epsilon=11$, nearer to the purely electronic screening, the narrowing rises to 26.6 meV. The ratio $26.6/22.3=1.19$ is close to $13/11=1.18$, as the $1/\epsilon$ trend suggests. A frequency-dependent lattice does not land midway. Take $\epsilon_L(\omega)=11\,(\omega_{LO}^2-\omega^2)/(\omega_{TO}^2-\omega^2)$ with $\omega_{LO}=36$ meV and static value 13, and subtract the polaron shifts of the undoped crystal. The narrowing is then about 22.8 meV, close to the $\epsilon=13$ result.

Other limits of the estimate:

- **Temperature.** At room temperature $k_BT$ is about half of $E_F$, so the sharp Fermi sphere used here is a low-temperature idealization.
- **Donor disorder.** Scattering from individual donors shifts levels and produces band tails. Uniform donor charge removes both, and the omission is not small. For randomly placed donors with Thomas-Fermi screening, second-order perturbation theory shifts the conduction-band bottom by $-n\int\frac{d^3q}{(2\pi)^3}\frac{1}{q^2}\left[\frac{8\pi}{q^2+\kappa^2}\right]^2=-\frac{8}{3\pi s^3}$, or about $-18$ meV. The valence edge moves too. For the hole the same expression carries a factor $1/\rho$ and gives about $-135$ meV, which shows that second order fails there. Summing the scattering from one screened donor to all orders gives roughly $-43$ meV for the electron and $-27$ meV for the hole. These numbers are orders of magnitude only, since the donors are not dilute, but they show that disorder can narrow the gap by more than the carrier interactions computed here.
- **First-order energies.** The self-energies were evaluated at the unshifted band energies. Solving $E=\Sigma_h(E)$ instead gives $-6.85$ meV for the hole rather than $-7.92$ meV, and the conduction state at $k=0$ has $|\mathrm{Im}\,\Sigma|\approx2$ meV. The edge shifts are therefore meaningful to about 1 meV, not to the digits shown.
- **Low density.** As $r_s$ grows, RPA becomes less reliable. At low enough density the electrons bind to donors and the uniform gas is the wrong starting point.
- **Valence structure.** Heavy and light holes mix, whereas I used one isotropic band. Replacing recoil by an infinite hole mass changes the result by only 0.7 meV, and a hole as light as the conduction electron would give $C(1)=-6.27$ meV instead of $-7.92$ meV. Between these extremes the value of $m_h$ moves the narrowing by less than 2 meV either way, but this does not measure the effect of mixing.

For this model I would quote a narrowing of about 22 to 23 meV. The 27 meV found for $\epsilon=11$ is the limit of a lattice that does not screen at all. This is the part due to interactions among the carriers, not a prediction for a real sample, where donor disorder must be added. The separate contributions are listed in the numerical output below.

## Computed values

```
donor electron density: 1.0e+18 cm^-3
conduction mass: 0.067 free-electron masses
hole mass: 0.500 free-electron masses
mass ratio m/m_h: 0.1340
background dielectric constant: 13.0
effective Rydberg: 5.3940 meV
effective Bohr radius: 194.03 bohr
r_s in effective units: 0.6042
k_F in effective units: 3.1765 1/a*
s^2 (screening/k_F squared): 0.4008
Fermi energy: 54.42 meV
plasmon energy at q=0: 39.79 meV
bare exchange at k=0: -21.82 meV
dynamically screened exchange at k=0: -8.10 meV
electron Coulomb-hole term C(1): -6.27 meV
electron self-energy at k=0: -14.37 meV
electron self-energy at k=0: -2.6644 Ry*
exchange at k_F: -10.91 meV
correlation at k_F: -1.09 meV
RPA energy derivative: -1.09 meV
electron self-energy at k_F: -12.00 meV
hole energy, Thomas-Fermi static: -10.85 meV
hole energy, Lindhard static: -8.63 meV
hole energy with recoil: -7.92 meV
hole energy with recoil: -1.4680 Ry*
upward shift of valence edge: 7.92 meV
band-gap narrowing at k=0: 22.29 meV
band-gap narrowing at k=0: 4.1324 Ry*
hole share of the narrowing: 35.5 percent
narrowing for dielectric constant 11.0: 26.62 meV
```
